# Why Site Blocking Leaves Collective Diffusion Independent of Concentration: verification in Python

```python
"""Symmetric hopping with site exclusion: the mean density obeys the equation
of one lone particle, so collective diffusion does not depend on filling.
Symbols: w = jump rate to one given neighbour, l = jump length,
c = filled fraction of sites, D = collective diffusion coefficient.
For octahedral sites of a bcc metal, l = a/2 and D = (2/3) w l^2.
Model tests use w = l = 1; the film example uses physical units."""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import cg
from scipy.special import gammaln

M = 8                                   # sites in the complete many-body tests
occ = (np.arange(2**M)[:, None] >> np.arange(M)) & 1
number = occ.sum(axis=1)


def many_body_generator(rates, repulsion=0.0):
    """Master-equation matrix; repulsion/kT acts between ring neighbours."""
    g = np.zeros((2**M, 2**M))
    for s in range(2**M):
        for i in range(M):
            if not occ[s, i]:
                continue
            near = occ[s, (i + 1) % M] + occ[s, (i - 1) % M]
            for j in range(M):
                if rates[i, j] > 0 and not occ[s, j]:
                    r = rates[i, j] * np.exp(repulsion * near)
                    g[s ^ (1 << i) ^ (1 << j), s] += r
                    g[s, s] -= r
    return g


def one_particle_generator(rates):
    return rates.T - np.diag(rates.sum(axis=1))


# --- closure of the mean equation, and two cases in which it fails
rng = np.random.default_rng(4)
raw = rng.random((M, M))
np.fill_diagonal(raw, 0.0)
sym = (raw + raw.T) / 2
p0 = np.zeros(2**M)
p0[0b00001111], p0[0b01011000] = 0.6, 0.4      # strongly correlated start
t_test = 0.3


def closure_error(rates, repulsion=0.0):
    p = expm(many_body_generator(rates, repulsion) * t_test) @ p0
    lone = expm(one_particle_generator(rates) * t_test) @ (occ.T @ p0)
    return np.max(np.abs(occ.T @ p - lone)), p


err_sym, p_sym = closure_error(sym)
err_asym, p_asym = closure_error(raw)
err_int, _ = closure_error(sym, 1.0)
pair = occ.T @ (p_sym[:, None] * occ)
mean = occ.T @ p_sym
corr = np.abs(pair - np.outer(mean, mean))
np.fill_diagonal(corr, 0.0)
assert err_sym < 1e-11
assert corr.max() > 1e-2
assert err_asym > 1e-2 and err_int > 1e-2

# the pair term left over when forward and backward rates differ
direct = occ.T @ (many_body_generator(raw) @ p_asym)
pair_a = occ.T @ (p_asym[:, None] * occ)
balance = (one_particle_generator(raw) @ (occ.T @ p_asym)
           + ((raw - raw.T) * pair_a).sum(axis=1))
assert np.allclose(direct, balance, atol=1e-12)

# --- density-wave decay on a ring at several fillings
ring = np.zeros((M, M))
for i in range(M):
    ring[i, (i + 1) % M] = ring[i, (i - 1) % M] = 1.0
ring_step = expm(many_body_generator(ring))
wave = np.cos(2 * np.pi * np.arange(M) / M)
ring_D = {}
for n in (1, 4, 7):
    p = np.prod(np.where(occ == 1, 1 + 0.5 * wave, 1.0), axis=1)
    p = p * (number == n)
    p /= p.sum()
    before, after = wave @ (occ.T @ p), wave @ (occ.T @ (ring_step @ p))
    ring_D[n] = -np.log(after / before) / (2 * (1 - np.cos(2 * np.pi / M)))
    assert abs(ring_D[n] - 1) < 1e-9

# --- driven current times slope of the chemical potential
u = 0.01                                # force times jump length over kT
forward, backward = np.exp(u / 2), np.exp(-u / 2)
driven = np.zeros((M, M))
for i in range(M):
    driven[i, (i + 1) % M], driven[i, (i - 1) % M] = forward, backward
long_run = expm(many_body_generator(driven) * 100)
response, slope = {}, {}
for n in (2, 4):
    p = long_run[:, 2**n - 1]           # start with n particles side by side
    assert np.ptp(p[number == n]) < 1e-9
    right = np.roll(occ, -1, axis=1)
    current = p @ (forward * occ * (1 - right)
                   - backward * right * (1 - occ)).mean(axis=1)
    response[n] = current / u * (M - 1) / M     # finite-ring factor removed
    c = n / M
    assert abs(response[n] - c * (1 - c)) < 1e-5
    big = 2000
    k = np.array([c * big - 1, c * big, c * big + 1])
    ln_ways = gammaln(big + 1) - gammaln(k + 1) - gammaln(big - k + 1)
    slope[n] = -big * (ln_ways[0] - 2 * ln_ways[1] + ln_ways[2])
    assert abs(slope[n] * c * (1 - c) - 1) < 3e-3   # finite count of sites
    assert abs(response[n] * slope[n] - 1) < 3e-3


# --- tracer diffusion, solved in the frame of the marked particle
def tracer_D(nx, ny, n):
    steps = [(1, 0), (-1, 0)] + ([(0, 1), (0, -1)] if ny > 1 else [])
    nb = [[(s % nx + dx) % nx + nx * ((s // nx + dy) % ny)
           for dx, dy in steps] for s in range(nx * ny)]
    states = list(combinations(range(1, nx * ny), n - 1))
    index = {s: i for i, s in enumerate(states)}
    rows, cols, vals = [], [], []
    drift, spread = np.zeros(len(states)), np.zeros(len(states))
    for a, s in enumerate(states):
        filled = set(s)
        targets = []
        for site in s:
            for t in nb[site]:
                if t != 0 and t not in filled:
                    targets.append(tuple(sorted((filled - {site}) | {t})))
        for d, (dx, _) in enumerate(steps):
            if nb[0][d] not in filled:
                drift[a] += dx
                spread[a] += dx * dx
                targets.append(tuple(sorted(nb[q][d ^ 1] for q in s)))
        for t in targets:
            rows += [a, a]
            cols += [a, index[t]]
            vals += [1.0, -1.0]
    mat = coo_matrix((vals, (rows, cols)), shape=(len(states),) * 2).tocsr()
    if not np.any(drift):
        return spread.mean() / 2
    x, info = cg(mat, drift)
    assert info == 0
    return spread.mean() / 2 - np.mean(drift * x)


tracer_ring = tracer_D(8, 1, 4)
assert abs(tracer_ring - (8 - 4) / (4 * 7)) < 1e-6
assert abs(tracer_D(7, 1, 3) - (7 - 3) / (3 * 6)) < 1e-6
assert abs(tracer_D(4, 4, 1) - 1) < 1e-12
tracer_torus = tracer_D(4, 4, 8)
free_neighbour = 1 - 7 / 15             # chance that a tracer's target is empty
assert 0 < tracer_torus < free_neighbour - 0.01


# --- octahedral sites: integer points (unit a/2) not all of equal parity
def octahedral(q):
    return len({v % 2 for v in q}) == 2


unit_steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
basis = [q for q in product((0, 1), repeat=3) if octahedral(q)]


def bloch_D(direction):
    k = 0.01 * np.array(direction) / np.linalg.norm(direction)
    h = np.zeros((6, 6), complex)
    for a, q in enumerate(basis):
        for e in unit_steps:
            target = tuple((q[i] + e[i]) % 2 for i in range(3))
            if octahedral(target):
                h[a, a] += 1
                h[a, basis.index(target)] -= np.exp(1j * np.dot(k, e))
    return np.linalg.eigvalsh(h)[0] / (k @ k)


bloch = {d: bloch_D(d) for d in ((1, 0, 0), (1, 1, 0), (1, 1, 1))}
assert all(abs(v - 2 / 3) < 1e-4 for v in bloch.values())
shell = {}
for d2 in (1, 2):
    shell[d2] = sum(octahedral((1 + x, 1 + y, z))
                    for x, y, z in product((-1, 0, 1), repeat=3)
                    if x*x + y*y + z*z == d2)

# --- worked example: oxygen in a tantalum film, rough typical parameters
T, a_nm, nu, barrier = 673.0, 0.33, 1e13, 1.1
layers, c_high, c_low = 120, 0.005, 0.001
kT = const.k * T / const.e              # eV
w = nu * np.exp(-barrier / kT)          # 1/s
l_cm = a_nm * 1e-7 / 2
D = 2 / 3 * w * l_cm**2                 # cm2/s
L_cm = layers * l_cm
tau = L_cm**2 / (np.pi**2 * D)
site_density = 6 / (a_nm * 1e-7)**3     # 1/cm3
delta, average = c_high - c_low, (c_high + c_low) / 2
t_tenth = tau * np.log(40 / np.pi)

# atom-layer film with sealed faces, periodic sideways
sites = [q for q in product((0, 1), (0, 1), range(layers)) if octahedral(q)]
where = {q: i for i, q in enumerate(sites)}
film = np.zeros((len(sites), len(sites)))
for q, i in where.items():
    for e in unit_steps:
        t = ((q[0] + e[0]) % 2, (q[1] + e[1]) % 2, q[2] + e[2])
        if t in where:
            film[i, i] += w
            film[i, where[t]] -= w
decay, modes = np.linalg.eigh(film)
assert abs(decay[1] * tau - 1) < 1e-3
depth = np.array([q[2] for q in sites])
start = np.where(depth < layers // 2, c_high, c_low)


def film_at(time):
    return modes @ (np.exp(-decay * time) * (modes.T @ start))


m = np.arange(30)
odd = 2 * m + 1


def series_at(x_over_L, time):
    return average + 2 * delta / np.pi * np.sum(
        (-1.0)**m / odd * np.cos(odd * np.pi * x_over_L)
        * np.exp(-odd**2 * time / tau))


now = film_at(tau)
face_left, face_right = now[depth == 0].mean(), now[depth == layers - 1].mean()
assert abs(face_left - series_at(0.5 / layers, tau)) < 1e-3 * delta
assert abs(face_right - series_at(1 - 0.5 / layers, tau)) < 1e-3 * delta
half = layers // 2
flow = sum(w * (now[where[(x, y, half - 1)]] - now[where[(x, y, half)]])
           for x, y in ((0, 1), (1, 0))) / (a_nm * 1e-7)**2
flux = site_density * D * 2 * delta / L_cm * np.sum(np.exp(-odd**2))
assert abs(flow / flux - 1) < 2e-3
late = film_at(t_tenth)
left_over = (late[depth == 0].mean() - late[depth == layers - 1].mean()) / delta
assert abs(left_over - 0.1) < 1e-3

# --- neglected effects, with assumed strengths
pair_energy = 0.1                       # eV, on the two nearest shells


def thermo_factor(energy, neighbours, conc):
    return 1 + conc * (1 + neighbours * (1 - np.exp(-energy / kT)))


def chain_factor(energy, activity):
    """Thermodynamic factor of an interacting chain by transfer matrix."""
    h = 0.01

    def ln_eig(y):
        z = np.exp(y)
        return np.log(np.linalg.eigvalsh(
            [[1, np.sqrt(z)], [np.sqrt(z), z * np.exp(-energy / kT)]])[-1])

    def conc(y):
        return (ln_eig(y + h) - ln_eig(y - h)) / (2 * h)
    y = np.log(activity)
    return 2 * h / np.log(conc(y + h) / conc(y - h)), conc(y)


for energy in (pair_energy, -pair_energy):
    factor, conc = chain_factor(energy, 1e-4)
    expected = thermo_factor(energy, 2, conc)
    assert abs((factor - expected) / conc) < 0.05   # next order in density
near_sites = shell[1] + shell[2]
repel = thermo_factor(pair_energy, near_sites, c_high)
attract = thermo_factor(-pair_energy, near_sites, c_high)

trap_fraction, trap_energy = 1e-3, 0.3


def trapped_D_ratio(c):
    def total(v):
        odds = np.exp(trap_energy / kT) * v / (1 - v)
        return v + trap_fraction * odds / (1 + odds)
    h = 1e-6
    return 2 * h / (total(c + h) - total(c - h))


gb_width, grain, gb_gain = 0.5, 10.0, 0.2
gb_area = 2 * gb_width / grain
gb_ratio = 1 - gb_area + gb_area * np.exp(gb_gain / kT)
tunnel = 1 + (const.h * nu / (const.k * T))**2 / 24
barrier_error = 0.05

print(f"Closure error, symmetric rates: {err_sym:.1e} (site fraction)")
print(f"Largest pair correlation there: {corr.max():.3f} (dimensionless)")
print(f"Closure error, asymmetric rates: {err_asym:.3f} (site fraction)")
print(f"Closure error, repulsion of 1 kT: {err_int:.3f} (site fraction)")
for n, value in ring_D.items():
    print(f"Ring of {M}, {n} particles: collective D = {value:.6f} w l^2")
for n in response:
    print(f"c = {n/M:.2f}: current response = {response[n]:.4f} w")
    print(f"c = {n/M:.2f}: slope dmu/dc = {slope[n]:.4f} kT")
    print(f"c = {n/M:.2f}: their product = {response[n]*slope[n]:.4f} w l^2")
print(f"Ring of 8, 4 particles: tracer D = {tracer_ring:.4f} w l^2")
print(f"4x4 torus, 8 particles: tracer D = {tracer_torus:.4f} w l^2")
print(f"Same torus, blocking only: {free_neighbour:.4f} w l^2")
for d, value in bloch.items():
    print(f"Octahedral network, direction {d}: D = {value:.5f} w l^2")
print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Lattice constant: {a_nm:.2f} nm; jump length: {a_nm/2:.3f} nm")
print(f"Attempt frequency: {nu:.1e} Hz; barrier: {barrier:.2f} eV")
print(f"Film: {layers} layers, thickness {L_cm*1e7:.1f} nm")
print(f"Starting site fractions: {c_high:.3f} and {c_low:.3f}")
print(f"Oxygen per Ta atom: {3*c_high:.3f} and {3*c_low:.3f}")
print(f"Site density: {site_density:.3e} cm^-3")
print(f"Jump rate to one neighbour w: {w:.3e} s^-1")
print(f"Collective D: {D:.3e} cm2/s = {D*1e14:.1f} nm2/s")
print(f"Relaxation time tau: {tau:.4f} s")
print(f"Atom-layer film, slowest decay time: {1/decay[1]:.4f} s")
print(f"Face site fractions at tau: {face_left:.5f} and {face_right:.5f}")
print(f"Mid-plane flux at tau, series: {flux:.3e} cm^-2 s^-1")
print(f"Mid-plane flux at tau, atom layers: {flow:.3e} cm^-2 s^-1")
print(f"Time to one tenth of face difference: {t_tenth:.4f} s")
print(f"Face difference left then, atom layers: {left_over:.4f} of initial")
print(f"Error of a false factor 1-c at c_high: {100*c_high:.2f} %")
print(f"Neighbour sites in two shells: {shell[1]} and {shell[2]}")
print(f"Thermodynamic factor, +{pair_energy} eV pairs: {repel:.3f}")
print(f"First-order formula outside its range, -{pair_energy} eV pairs: {attract:.3f}")
print(f"Assumed traps: {trap_fraction:.0e} per site, {trap_energy} eV deep")
print(f"D ratio with traps, free fraction c_high: {trapped_D_ratio(c_high):.3f}")
print(f"D ratio with traps, free fraction c_low: {trapped_D_ratio(c_low):.3f}")
print(f"Assumed boundaries: {gb_width} nm wide, grains {grain:.0f} nm")
print(f"Assumed barrier drop in boundaries: {gb_gain} eV")
print(f"Upper limit of D ratio with grain boundaries: {gb_ratio:.2f}")
print(f"Tunnelling correction factor: {tunnel:.3f}")
print(f"Factor in D for {barrier_error} eV in barrier: "
      f"{np.exp(barrier_error/kT):.2f}")
print("all good")
```

Output:

```
Closure error, symmetric rates: 2.2e-16 (site fraction)
Largest pair correlation there: 0.057 (dimensionless)
Closure error, asymmetric rates: 0.070 (site fraction)
Closure error, repulsion of 1 kT: 0.141 (site fraction)
Ring of 8, 1 particles: collective D = 1.000000 w l^2
Ring of 8, 4 particles: collective D = 1.000000 w l^2
Ring of 8, 7 particles: collective D = 1.000000 w l^2
c = 0.25: current response = 0.1875 w
c = 0.25: slope dmu/dc = 5.3289 kT
c = 0.25: their product = 0.9992 w l^2
c = 0.50: current response = 0.2500 w
c = 0.50: slope dmu/dc = 3.9980 kT
c = 0.50: their product = 0.9995 w l^2
Ring of 8, 4 particles: tracer D = 0.1429 w l^2
4x4 torus, 8 particles: tracer D = 0.4147 w l^2
Same torus, blocking only: 0.5333 w l^2
Octahedral network, direction (1, 0, 0): D = 0.66666 w l^2
Octahedral network, direction (1, 1, 0): D = 0.66666 w l^2
Octahedral network, direction (1, 1, 1): D = 0.66666 w l^2
Temperature: 673 K; kT = 0.05799 eV
Lattice constant: 0.33 nm; jump length: 0.165 nm
Attempt frequency: 1.0e+13 Hz; barrier: 1.10 eV
Film: 120 layers, thickness 19.8 nm
Starting site fractions: 0.005 and 0.001
Oxygen per Ta atom: 0.015 and 0.003
Site density: 1.670e+23 cm^-3
Jump rate to one neighbour w: 5.789e+04 s^-1
Collective D: 1.051e-11 cm2/s = 1050.7 nm2/s
Relaxation time tau: 0.0378 s
Atom-layer film, slowest decay time: 0.0378 s
Face site fractions at tau: 0.00394 and 0.00206
Mid-plane flux at tau, series: 2.608e+15 cm^-2 s^-1
Mid-plane flux at tau, atom layers: 2.609e+15 cm^-2 s^-1
Time to one tenth of face difference: 0.0962 s
Face difference left then, atom layers: 0.1000 of initial
Error of a false factor 1-c at c_high: 0.50 %
Neighbour sites in two shells: 4 and 8
Thermodynamic factor, +0.1 eV pairs: 1.054
First-order formula outside its range, -0.1 eV pairs: 0.728
Assumed traps: 1e-03 per site, 0.3 eV deep
D ratio with traps, free fraction c_high: 0.952
D ratio with traps, free fraction c_low: 0.887
Assumed boundaries: 0.5 nm wide, grains 10 nm
Assumed barrier drop in boundaries: 0.2 eV
Upper limit of D ratio with grain boundaries: 4.05
Tunnelling correction factor: 1.021
Factor in D for 0.05 eV in barrier: 2.37
all good
```
